# Nuclear charge radius and the 1s hyperfine splitting of one-electron ions, part 2

How does nuclear size change the 1s hyperfine splitting of a one-electron ion? The infinitely heavy nucleus has charge $Ze$, a spherical charge distribution of radius $R$, spin $I$ and a central point dipole $\mu$, treated in first order. Units are $\hbar=c=m=1$, with lengths in $\hbar/mc=386.16$ fm; $a=Z\alpha$. With $G=rg$, $F=rf$ and $\int(G^2+F^2)\,dr=1$,

$$G'=\frac{G}{r}+(E-V+1)F,\qquad F'=-\frac{F}{r}-(E-V-1)G. \tag{1}$$

The splitting, with $\mathcal I=\int_0^\infty GF/r^2\,dr$, is

$$\Delta E=\frac43\,\alpha a^3\,\frac{m}{m_p}\,\frac{\mu}{\mu_N}\,\frac{2I+1}{2I}\,mc^2\,A,\qquad A=-\frac{\mathcal I}{a^3}. \tag{2}$$

For a point charge, $V=-a/r$, $E=\gamma=\sqrt{1-a^2}$, $G=Cr^\gamma e^{-ar}$, $F=-sG$, $s=(1-\gamma)/a=a/(1+\gamma)$, $C^2=(1+\gamma)(2a)^{2\gamma+1}/[2\Gamma(2\gamma+1)]$, and

$$\frac1s+s=\frac2a,\qquad \frac1s-s=\frac{2\gamma}{a}. \tag{3}$$

For $\gamma>\tfrac12$, that is $Z<Z_c=118.68$,

$$\mathcal I_0=-C^2s\int_0^\infty r^{2\gamma-2}e^{-2ar}\,dr=-C^2s\,\Gamma(2\gamma-1)\,(2a)^{1-2\gamma}. \tag{4}$$

$$A_0=\frac{1}{\gamma(2\gamma-1)}. \tag{5}$$

With a cutoff at $r=\rho_c$, $z=2a\rho_c$ and $\varepsilon=2\gamma-1$, for $\varepsilon>-1$, $\varepsilon\ne0$,

$$\int_z^\infty t^{\varepsilon-1}e^{-t}dt=\frac1\varepsilon\Big[\int_z^\infty t^{\varepsilon}e^{-t}dt-z^\varepsilon e^{-z}\Big]=\frac{\Gamma(1+\varepsilon)}{\varepsilon}-\frac{z^\varepsilon}{\varepsilon}+O(z^{1+\varepsilon}). \tag{6}$$

For an extended charge, $V=-(a/R)u(x)$, $x=r/R$; inside, $u=1$ (shell) or $u=(3-x^2)/2$ (uniform sphere), and for $R\ll1$

$$\frac{dg}{dx}=au f,\qquad \frac{df}{dx}=-\frac{2f}{x}-aug,\qquad g(0)=1,\ f(0)=0. \tag{7}$$

The sphere is solved by the series $g=\sum g_kx^{2k}$, $f=\sum f_kx^{2k+1}$, with $2k\,g_k=a(\tfrac32f_{k-1}-\tfrac12f_{k-2})$ and $(2k+3)f_k=-a(\tfrac32g_k-\tfrac12g_{k-1})$. Outside, for $R<r\ll1$,

$$G=C\big[r^\gamma+\eta R^{2\gamma}r^{-\gamma}\big],\qquad F=-C\big[s\,r^\gamma+(\eta/s)R^{2\gamma}r^{-\gamma}\big]. \tag{8}$$

Matching with $\rho=f(1)/g(1)$ gives $\eta=-s(s+\rho)/(1+s\rho)$ and $D=(1+\eta)/g(1)$, independent of $R$. With $J=\int_0^1gf\,dx$,

$$\mathcal I-\mathcal I_0=C^2s\,R^{2\gamma-1}\Big[\frac{1}{2\gamma-1}+B\Big],\qquad sB=D^2J-\frac{2\eta}{a}-\frac{\eta^2}{s(2\gamma+1)}. \tag{9}$$

The Breit–Rosenthal correction $\delta$, defined by $A=A_0(1-\delta)$, is to leading order as $R\to0$ at fixed $Z$ and shape, for $\gamma>\tfrac12$,

$$\delta=b\,(2aR)^{2\gamma-1},\qquad b=\frac{1+(2\gamma-1)B}{\Gamma(2\gamma)}. \tag{10}$$

At small $a$, $\eta=-a^2/20$, $b=\tfrac34$ for the sphere and $\eta=-a^2/12$, $b=1$ for the shell. All $s_{1/2}$ and $p_{1/2}$ states share the exponent and $Z_c$.

This derivation kept the point-charge values of $E$ and $C$. The energy certainly shifts; why does that not compete?

**A.** The shift is one power of $R$ higher. Let $(G_p,F_p)$ be the normalized point solution and $W=G_pF-F_pG$. For $r>R$ both pairs obey (1) with the same $V$. In $W'$ the four $1/r$ terms cancel in pairs, and the rest is $W'=-\delta E\,(G_pG+F_pF)$, with $\delta E=E-\gamma$. Integrate from $R$ to infinity, where $W=0$; the overlap is 1 at leading order, so $\delta E=W(R)$. From (8), the $r^{2\gamma}$ terms cancel in $W$ and

$$\delta E=C^2\eta R^{2\gamma}\Big(s-\frac1s\Big)=-\frac{2\gamma\eta}{a}\,C^2R^{2\gamma}.$$

In the cases above $\eta<0$, so the level rises, and for small $a$ with $C^2=4a^3$ the sphere gives $\tfrac25a^4R^2$. This is the $R^2$ you expected; it belongs to the level and not to the splitting. At atomic distances the wave function differs from the point solution by the admixture $\eta R^{2\gamma}$ and by $\delta E$ times an energy derivative, so $C$ changes by a relative amount of order $R^{2\gamma}$. That puts terms $R^{2\gamma}$ and $R^{2\gamma}R^{2\gamma-1}=R^{4\gamma-1}$ into $\mathcal I$. The mass terms dropped at $r\sim R$ change (9) by a relative $O(R)$, again $R^{2\gamma}$.

**Q.** "Order $R^{2\gamma}$" may hide a logarithm. Can you show the next term?

**A.** There is a logarithm, and it comes from the cross term. Continue both solutions one order in $r$ at $E=\gamma$: $G_1=r^\gamma(1-ar)$, $F_1=-sG_1$, and $G_2=r^{-\gamma}(1+pr)$, $F_2=r^{-\gamma}(-1/s+qr)$. The $r^{-\gamma}$ terms of (1) are $(1-\gamma)p=p+aq-(1+\gamma)/s$ and $(1-\gamma)q=-q-ap+(1-\gamma)$, that is

$$\gamma p+aq=\frac{(1+\gamma)^2}{a},\qquad ap+(2-\gamma)q=1-\gamma .$$

The determinant is $\gamma(2-\gamma)-a^2=2\gamma-1$. Cramer's rule gives $(2\gamma-1)q=\gamma(1-\gamma)-(1+\gamma)^2$ and, using $s(1+\gamma)=a$ and $sa=1-\gamma$, $(2\gamma-1)sp=(2-\gamma)(1+\gamma)-(1-\gamma)^2$. On subtraction the $\gamma^2$ terms cancel and $(2\gamma-1)(q-sp)=-2-4\gamma$. The term linear in $r$ in $G_1F_2+G_2F_1$ has the coefficient

$$K=q-sp+a\Big(\frac1s+s\Big)=2-\frac{2+4\gamma}{2\gamma-1}=-\frac{4}{2\gamma-1}.$$

The integrand of $\mathcal I$ thus contains $C^2\eta R^{2\gamma}K/r$, which runs from $R$ to atomic distances and yields $-C^2\eta K R^{2\gamma}\ln R$. No other piece has a $1/r$ integrand at this order: the energy derivative of $(G_1,F_1)$ starts at $r^{\gamma+1}$, and the inner region gives pure powers. Dividing by $-\mathcal I_0$,

$$\delta=b(2aR)^{2\gamma-1}+R^{2\gamma}(L\ln R+M)+\dots,\qquad L=\frac{4\eta\,(2a)^{2\gamma-1}}{s\,\Gamma(2\gamma)}, \tag{11}$$

with a constant $M$ that is not computed here. For fixed $\gamma>\tfrac12$ the relative error of (10) is of order $R\ln R$, and the next omitted power, $R^{4\gamma-1}$, is higher than $R^{2\gamma}$. As $\gamma\to\tfrac12$ these two powers merge and $p,q$ have a pole, because the exponent $1-\gamma$ meets $\gamma$; the ordering in (11) is then not uniform.

**Q.** Near $Z_c$ you correct a quantity that goes to infinity. What can $\delta$ mean there?

**A.** It tends to 1, and the product $A_0(1-\delta)$ stays finite. With $\varepsilon=2\gamma-1$ and $z=2aR$,

$$A=\frac{1-b\,z^{\varepsilon}}{\gamma\,\varepsilon}. \tag{12}$$

For small $\varepsilon$, $1/\Gamma(1+\varepsilon)=1+\gamma_E\varepsilon+\dots$ with Euler's constant $\gamma_E$, so $b=1+\varepsilon(B+\gamma_E)+\dots$, and $z^\varepsilon=1+\varepsilon\ln z+\dots$ Thus $b=1$ at $Z_c$ for every shape with finite $B$, the pole cancels, and

$$A\to2\,[-\ln(2aR)-\gamma_E-B]\qquad(\gamma=\tfrac12). \tag{13}$$

For the sphere $B=0.2383$ at $Z_c$. The power law has become a logarithm of the nuclear radius. Physically, by (6) the share of the point integral that comes from $r<R$ is $z^\varepsilon/\Gamma(1+\varepsilon)$ at leading order, and it tends to 1 as $\varepsilon\to0$: nearly all of $A_0$ is collected at distances where the point potential is wrong.

Above $Z_c$, (6) still holds, so (9) and (12) hold with $\mathcal I_0$ read as $-C^2s(2a)^{-\varepsilon}\Gamma(1+\varepsilon)/\varepsilon$. The dominant term is now $b\,z^{-|\varepsilon|}/(\gamma|\varepsilon|)$, so $A$ grows as $R^{-(1-2\gamma)}$ when $R$ shrinks. The number $1/[\gamma(2\gamma-1)]$ is negative there and is only the constant in this expansion, not the splitting of any ion, so $\delta$ is no longer a correction to anything. The leading neglected term is now $R^{4\gamma-1}$, of relative order $R^{2\gamma}$; it vanishes with $R$ only for $\gamma>\tfrac14$, and below that the error grows as $R\to0$ and eventually exceeds the constant in (12); just below $\gamma=\tfrac14$ this growth is so slow that at any practical $R$ the error can still be the smaller of the two. The same threshold $\gamma=\tfrac12$ is where $r^{-\gamma}$ becomes square integrable, so that normalizability alone no longer selects the point solution; the extended charge selects it, because $\eta R^{2\gamma}\to0$.

**Q.** All this is matched asymptotics. Does a full solution of the Dirac equation agree?

**A.** The numerical check solves (1) as an eigenvalue problem with the full potential and no term dropped. At $R=10^{-6}$ its $\delta$ is tested against (10) to a relative $10^{-4}$ for the sphere at $Z=20,50,100$ and the shell at $Z=50,100$; the ratios lie between 1.000001 and 1.000008. Its $A$ is tested to the same tolerance against (12) at $Z=118$ and, with $R=10^{-8}$, at $Z=125$, and against (13) at $Z_c$. The level shift at $Z=80$, $R=10^{-4}$, which probes $\eta$ alone, has the ratio 0.9999. The slope of the remainder in $\ln R$ at $Z=50$ is $-0.1358$ against $L=-0.1351$, inside a tolerance of 2% of $L$. For 2s and $2p_{1/2}$ at $Z=100$ the exponent, taken from differences of $A$ at three radii without any point value, is 0.3675 for both, equal to $2\gamma-1$ at that precision. The cut-off point integral is tested by quadrature at $Z=118,119,125$ and $Z_c$.

**Q.** Those radii are far below any nucleus. Show me a real ion.

**A.** Take hydrogen-like tin, $Z=50$, with the charge modelled as a uniform sphere of round radius $R=6$ fm $=0.015538$, roughly the size of such a nucleus, and quote the splitting for $I=\tfrac12$ per nuclear magneton. Then $a=0.364868$, $\gamma=0.931059$, $2\gamma-1=0.862119$, $s=0.188947$, and

$$A_0=\frac{1}{0.931059\times0.862119}=1.24582 .$$

The series for (7) gives $\rho=-0.148055$ and $J=-0.079474$, and matching gives

$$\eta=-\frac{0.188947\,(0.188947-0.148055)}{1-0.188947\times0.148055}=-0.007949,\qquad D=1.030472 .$$

Then

$$B=\frac{1}{0.188947}\Big[-1.030472^2\times0.079474+\frac{2\times0.007949}{0.364868}-\frac{0.007949^2}{0.188947\times2.862119}\Big]=-0.21666,$$

$$b=\frac{1-0.862119\times0.21666}{0.949349}=0.8566 .$$

With $2aR=0.011338$ and $(2aR)^{0.862119}=0.021028$, the leading term is $\delta=0.8566\times0.021028=0.01801$. The full solution gives $0.01825$, so (10) is low by 1.3% of the full $\delta$. The prefactor in (2) is $0.26306$ eV. The point-charge splitting is $0.26306\times1.24582=0.3277$ eV (79.24 THz), the extended charge gives $A=1.22308$ and $0.3217$ eV (77.80 THz), and the reduction is 5.98 meV. These digits describe the model. A shell of the same radius gives $b=1.0968$ and a full $\delta=0.02342$, but it also has the larger mean radius, $R$ against $\tfrac34R$. That accounts for nearly all of the difference: by (10), enlarging the sphere by $\tfrac43$ to the same mean radius multiplies its leading $\delta$ by $(4/3)^{0.8621}=1.2815$, and $0.8566\times1.2815=1.0977$ is within 0.1% of the shell's $b$. The comparison does not show how uncertain $\delta$ is for an actual isotope.

The difference between full and leading $\delta$ is $0.018253-0.018012=0.000241$, and the logarithmic term $LR^{2\gamma}\ln R$ alone is also $0.000241$. The agreement to three figures says that $M$ and the higher terms together are small at this $Z$ and $R$ when the logarithm is taken in units of $\hbar/mc$. Since $M$ was not derived, this is an observation and not a prediction. The local exponent $d\ln\delta/d\ln R$ of the full solution is 0.8718 instead of 0.8621. Differentiating the first two terms of (11) adds to $2\gamma-1$ the amount $(1+1/\ln R)$ times the remainder's share of $\delta$, which is $(1-1/4.16)\times0.000241/0.018253=0.010$, as seen.

**Q.** And as $Z$ passes through $Z_c$ at a realistic radius?

**A.** For model ions with a uniform sphere of $R=7$ fm, a round value held fixed for all rows (about right near $Z=80$, while $R\approx1.2A^{1/3}$ fm with mass number $A$ gives about 8 fm near $Z=118$), (12) or (13) and the full solution give:

| $Z$ | $\gamma$ | $A_0$ | $\delta$ full | $A$ leading | $A$ full |
|---|---|---|---|---|---|
| 80 | 0.8119 | 1.974 | 0.0936 | 1.793 | 1.790 |
| 100 | 0.6837 | 3.980 | 0.2976 | 2.810 | 2.796 |
| 110 | 0.5964 | 8.700 | 0.5623 | 3.834 | 3.808 |
| 118 | 0.5085 | 116.3 | 0.9558 | 5.152 | 5.140 |
| $Z_c$ | 0.5000 | none | none | 5.291 | 5.284 |
| 119 | 0.4959 | none | none | 5.359 | 5.356 |
| 125 | 0.4098 | none | none | 6.772 | 6.977 |

The full $A$ rises smoothly through $Z_c$ while $A_0$ runs away. At $Z=118$ the region $r<R$ supplies 95% of the point integral, against 10% at $Z=80$, and $\delta$ follows these shares closely, as (10) requires when $(2\gamma-1)B$ is small. The coefficient $b$ is not monotonic: it goes from $\tfrac34$ at small $Z$ through 1.117 at $Z=100$ back to the forced value 1 at $Z_c$. Up to $Z=119$ the leading formula lies above the full $A$ by less than 1% of it. At $Z=125$ it lies below by about 3%. This sign is not that of the leading neglected term, $R^{4\gamma-1}$: at $R=10^{-8}$, where that term dominates the error, the full $A$ at $Z=125$ lies slightly below (12), with ratio 0.999999. At 7 fm higher terms of the opposite sign prevail; their coefficients were not all derived.

**Q.** What does the model leave out that could change the conclusion?

**A.** The magnetization of a real nucleus is spread over a similar radius, which changes the $r^{-2}$ operator inside; if the magnetization has one sign throughout, the operator is weakened and $A$ is lowered further, while opposing spin and orbital parts can give a correction of either sign; this is the Bohr–Weisskopf effect. It alters the integrand only at $r\lesssim R$, where $GF$ is of size $C^2R^{2\gamma}$, so if the magnetic radius scales with $R$ it changes $J$, and hence $b$, and leaves the exponent $2\gamma-1$ as it is. Recoil and radiative corrections are separate terms outside (2). The matching itself needs two distinct real exponents $\pm\gamma$, so it fails as $a\to1$, where $R^{2\gamma}$ is no longer small and the irregular solution cannot be treated as an admixture.

## Computed values

```
small-R tests: full solver / derived formula (R in hbar/mc)
 delta ratio Z=20 sphere R=1e-6: 1.000001
 delta ratio Z=50 sphere R=1e-6: 1.000003
 delta ratio Z=50 shell R=1e-6: 1.000004
 delta ratio Z=100 sphere R=1e-6: 1.000006
 delta ratio Z=100 shell R=1e-6: 1.000008
 A ratio Z=118 sphere R=1e-06: 0.999995
 A ratio Z=125 sphere R=1e-08: 0.999999
 A ratio Z=Zc (log form) R=1e-6: 0.999994
 level-shift ratio Z=80 R=1e-4: 0.99991
 log coefficient L, Z=50: solver -0.13583, formula -0.13509
 exponent 2s Z=100: 0.36750, 2gam-1 = 0.36746
 exponent 2p1/2 Z=100: 0.36748, 2gam-1 = 0.36746
angular factor -1.333333; low-Z b: sphere 0.75000, shell 1.00000
1/alpha = 137.035999; hbar/mc = 386.1593 fm; Zc = 118.6767
point charge at Zc: A gains 4.60517 per decade of cutoff
at Zc, sphere: b = 1.00000, B = 0.23827, eta = -0.14741
H-like Sn 1s: Z = 50, sphere R = 6.0 fm = 0.015538 hbar/mc, I = 1/2, mu = 1 mu_N
 a = 0.364868, gam = 0.931059, 2gam-1 = 0.862119, s = 0.188947
 rho = -0.148055, eta = -0.007949, D = 1.030472, J = -0.079474
 B = -0.216657, Gamma(2gam) = 0.949349, b = 0.856604
 2aR = 0.011338, (2aR)^(2gam-1) = 0.021028
 delta leading = 0.018012, full = 0.018253, leading/full = 0.9868
 log term L R^(2gam) ln R = 0.000241
 local exponent dln(delta)/dlnR = 0.8718
 shell of same R: b = 1.096827, delta full = 0.023420
 share of point integral from r<R = 0.02203
 A0 = 1.245821, A = 1.223081, 1s level shift = 1.9546 eV
 splitting nonrelativistic = 0.263058 eV
 splitting point = 0.327723 eV = 79.243 THz
 splitting finite = 0.321741 eV = 77.797 THz
 reduction = 5.9819 meV
model ions, sphere R = 7.0 fm = 0.018127 hbar/mc (all entries dimensionless)
 Z gam A0 b delta_lead delta_full A_lead A_full share(r<R)
 80 0.8119 1.974 1.0194 0.0920 0.0936 1.793 1.790 0.0999
 100 0.6837 3.980 1.1170 0.2940 0.2976 2.810 2.796 0.2938
 110 0.5964 8.700 1.1059 0.5593 0.5623 3.834 3.808 0.5471
 118 0.5085 116.284 1.0134 0.9557 0.9558 5.152 5.140 0.9516
 Zc: gam 0.5000, A_log 5.291, A_full 5.284
 119: gam 0.4959, 2gam-1 -0.0082, b 0.9932, A_lead 5.359, A_full 5.356
 125: gam 0.4098, 2gam-1 -0.1804, b 0.8113, A_lead 6.772, A_full 6.977
```
